# Do Channel Electrons Always Weaken Remote-Phonon Coupling?: a program that tests the result

```python
"""Remote-phonon coupling to a 2D electron sheet: screening or antiscreening.

Result under test: in the collisionless long-wavelength limit the electrons
multiply the squared phonon coupling at fixed frequency by
1/(1 - wp^2/w^2)^2, which exceeds 1 for w > wp. With mode mixing included, the
upper mixed mode always couples more strongly than the bare phonon.

Symbols: q wavevector (1/nm), d sheet depth (nm), n density (1/nm^2),
W = hbar*omega (eV), A = interaction without phonons (eV nm^2),
B = phonon residue in W^2 (eV^3 nm^2), s = W_phonon^2, p = W_plasma^2,
g = B/(A s), Pi = density response to total potential energy (1/(eV nm^2)).
The oxide has one polar mode; a metal gate may lie at oxide thickness t.
"""
import numpy as np
from scipy import constants as sc

COUL = sc.e / (2 * sc.epsilon_0) * 1e9           # e^2/(2 eps0), eV nm
H0 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18         # hbar^2/m_e, eV nm^2
KT = sc.k * 300 / sc.e
ES, E_STAT, E_INF, W_TO = 11.7, 9.0, 3.0, 0.050
MASS, VALLEYS = 0.19, 2
H = H0 / MASS
Q, D, N = 0.1, 1.0, 0.03


def sheet_interaction(eps_ox, q, d, pol, t=np.inf):
    """Solve the boundary conditions for a unit external sheet charge."""
    x = np.exp(q * d)
    m = np.array([
        [np.exp(-2 * q * t), 1, 0, 0, 0],
        [1, 1, -1, -1, 0],
        [eps_ox, -eps_ox, -ES, ES, 0],
        [0, 0, x, 1 / x, -1],
        [0, 0, ES * q * x, -ES * q / x, ES * q - 2 * COUL * pol]],
        dtype=complex)
    return np.linalg.solve(m, np.array([0, 0, 0, 0, 2 * COUL]))[4]


def oxide(w2):
    return E_INF + (E_STAT - E_INF) * W_TO**2 / (W_TO**2 - w2)


def model(q=Q, d=D, n=N, t=np.inf, mass=MASS):
    """Derived formulas: A, B, P, s, p and squared mixed-mode energies."""
    c = 1 / np.tanh(q * t)
    e0, ei = E_STAT * c, E_INF * c
    x = np.exp(-2 * q * d)
    s = W_TO**2 * (e0 + ES) / (ei + ES)
    A = COUL / q * ((1 - x) / ES + 2 * x / (ES + ei))
    B = 2 * COUL / q * x * s * (1 / (ES + ei) - 1 / (ES + e0))
    P = n * q**2 * H0 / mass
    p = P * A
    root = np.sqrt((s - p)**2 + 4 * P * B)
    return A, B, P, s, p, (s + p + root) / 2, (s + p - root) / 2


def residue_ratio(this, other, p):
    return this**2 / ((this - p) * (this - other))


def phonon_like_gain(**kw):
    A, B, P, s, p, up, lo = model(**kw)
    this, other = (up, lo) if s > p else (lo, up)
    return residue_ratio(this, other, p) * np.sqrt(s / this)


def contour_residue(center, radius, q, d, P, t):
    z = radius * np.exp(2j * np.pi * (np.arange(64) + 0.5) / 64)
    return np.mean([sheet_interaction(oxide(center + u), q, d,
                                      P / (center + u), t) * u for u in z])


# Mixed-mode strengths against the solved boundary-value problem
for t in (np.inf, 5.0):
    for n in (0.01, 0.03, 0.2):
        A, B, P, s, p, up, lo = model(n=n, t=t)
        for this, other in ((up, lo), (lo, up)):
            num = contour_residue(this, 0.2 * min(up - lo, lo), Q, D, P, t)
            assert abs(num / (B * residue_ratio(this, other, p)) - 1) < 1e-7
    bare = contour_residue(s, 0.1 * s, Q, D, 0.0, t)
    assert abs(bare / B - 1) < 1e-7

# Factor at fixed frequency: small change of oxide permittivity as probe
A, B, P, s, p, up, lo = model()
for ratio in (0.5, 0.6, 0.8, 1.3, 2.0):
    pol = P / (ratio**2 * p)
    de = 1e-4
    with_e = (sheet_interaction(E_INF + de, Q, D, pol)
              - sheet_interaction(E_INF, Q, D, pol))
    without = (sheet_interaction(E_INF + de, Q, D, 0)
               - sheet_interaction(E_INF, Q, D, 0))
    factor = (with_e / without).real
    assert abs(factor * (1 - 1 / ratio**2)**2 - 1) < 1e-3
    assert (factor > 1) == (ratio > 1 / np.sqrt(2))

# Upper-mode theorem and phonon content by diagonalizing coupled oscillators
rng = np.random.default_rng(1)
for _ in range(2000):
    pp, gg = rng.uniform(0.01, 5), rng.uniform(0.01, 0.99)
    k = np.sqrt(pp * gg)
    val, vec = np.linalg.eigh(np.array([[pp, k], [k, 1.0]]))
    strength = (np.array([np.sqrt(pp), np.sqrt(gg)]) @ vec)**2 / gg
    assert abs(strength[1] / residue_ratio(val[1], val[0], pp) - 1) < 1e-6
    assert strength[1] / np.sqrt(val[1]) > 1
    assert abs(vec[1, 1]**2 - (val[1] - pp) / (val[1] - val[0])) < 1e-9


def chemical_potential(n):
    dos = VALLEYS / (np.pi * H)
    return KT * np.log(np.expm1(n / (dos * KT)))


def fermi(energy, mu):
    return 1 / (np.exp(np.minimum((energy - mu) / KT, 500)) + 1)


K_STEP = 1.8 / 12000
K_GRID = (np.arange(12000) + 0.5) * K_STEP
THETA = (np.arange(400) + 0.5) * np.pi / 800


def response(q, W, n, eta=2e-4):
    """Dynamic response of independent electrons at finite temperature.

    The broadening eta must be small beside W, so W = 0 is not allowed.
    """
    occ = fermi(H * K_GRID**2 / 2, chemical_potential(n))
    a, eq = H * K_GRID * q, H * q**2 / 2

    def mean_inverse(u):
        return 1 / (np.sqrt(u - a) * np.sqrt(u + a))
    diff = mean_inverse(W - eq + 1j * eta) - mean_inverse(W + eq + 1j * eta)
    return VALLEYS / np.pi * np.sum(K_GRID * occ * diff) * K_STEP


def static_response(q, n):
    """Static response without broadening; only k = (q/2) sin(theta) enters."""
    occ = fermi(H * (q * np.sin(THETA))**2 / 8, chemical_potential(n))
    step = np.pi / 800
    return -VALLEYS / (np.pi * H) * np.sum(occ * np.sin(THETA)) * step


# Response functions against direct sums over momenta, and their limits
W_SO = np.sqrt(s)
MU = chemical_potential(N)
line = np.linspace(-2.2, 2.2, 601)
kx, ky = np.meshgrid(line, line, indexing="ij")
cell = 2 * VALLEYS * (line[1] - line[0])**2 / (2 * np.pi)**2
for q in (0.1, 0.3, 0.6):
    e1, e2 = H * (kx**2 + ky**2) / 2, H * ((kx + q)**2 + ky**2) / 2
    df = fermi(e1, MU) - fermi(e2, MU)
    direct = cell * np.sum(df / (W_SO + 0.005j + e1 - e2))
    assert abs(response(q, W_SO, N, 0.005) / direct - 1) < 2e-3
    direct_static = cell * np.sum(df / (e1 - e2))
    assert abs(static_response(q, N) / direct_static - 1) < 2e-3
occ = fermi(H * K_GRID**2 / 2, MU)
n_check = 2 * VALLEYS * np.sum(K_GRID * occ) * K_STEP / (2 * np.pi)
assert abs(n_check / N - 1) < 1e-5
mean_e = np.sum(K_GRID * occ * H * K_GRID**2 / 2) / np.sum(K_GRID * occ)
q_small = 0.02
excess = response(q_small, W_SO, N).real / (N * q_small**2 * H / s) - 1
assert abs(excess / (3 * H * mean_e * q_small**2 / s) - 1) < 0.06
dn = 1e-5 * N
dn_dmu = 2 * dn / (chemical_potential(N + dn) - chemical_potential(N - dn))
assert abs(static_response(0.05, N) / -dn_dmu - 1) < 0.01


def net_emission(q, drift):
    """Golden-rule emission minus absorption of phonons q by a drifted gas."""
    kpar = W_SO / (H * q) - q / 2
    f1 = fermi(H * ((kpar - drift)**2 + line**2) / 2, MU)
    f2 = fermi(H * ((kpar + q - drift)**2 + line**2) / 2, MU)
    bose = 1 / np.expm1(W_SO / KT)
    rate = (bose + 1) * f2 * (1 - f1) - bose * f1 * (1 - f2)
    return np.sum(rate) * (line[1] - line[0]) / (H * q)


# Friction weight: drift response of golden-rule rates against q * (-Im Pi)
bose_so = 1 / np.expm1(W_SO / KT)
for q in (0.3, 0.6, 1.0):
    slope = (net_emission(q, 1e-3) - net_emission(q, -1e-3)) / 2e-3
    pairs = -response(q, W_SO, N).imag * 2 * np.pi / VALLEYS
    expected = bose_so * (bose_so + 1) / KT * H * q * pairs
    assert abs(slope / expected - 1) < 0.02


def background(q):
    return model(q=q)[0]


def friction_average(n, eta=2e-4):
    """Phonon friction of a slightly drifted gas relative to no screening.

    The phonons are taken to stay in equilibrium at their uncoupled frequency,
    and the electrons to form a sheet of zero thickness at depth D.
    """
    qs = np.linspace(0.04, 2.0, 120)
    dyn = np.array([response(q, W_SO, n, eta) for q in qs])
    sta = np.array([static_response(q, n) for q in qs])
    a = np.array([background(q) for q in qs])
    w = -dyn.imag * qs**2 * np.exp(-2 * qs * D)
    return (np.sum(w / abs(1 - a * dyn)**2) / np.sum(w),
            np.sum(w / (1 - a * sta)**2) / np.sum(w),
            np.sum(w * qs) / np.sum(w))


friction = {n: friction_average(n) for n in (0.01, 0.03, 0.1)}
assert abs(friction_average(N, 4e-4)[0] / friction[N][0] - 1) < 0.03

# Lowest electron energy that can absorb the phonon at this q, parabolic band
k_abs = W_SO / (H * Q) - Q / 2
e_abs = H * k_abs**2 / 2
gx, gy = np.meshgrid(np.arange(0, 2.5, 0.002), np.arange(-0.5, 0.51, 0.02))
allowed = H * ((gx + Q)**2 - gx**2) / 2 >= W_SO
assert abs(np.min((H * (gx**2 + gy**2) / 2)[allowed]) / e_abs - 1) < 0.01
hot = np.log1p(np.exp((MU - e_abs) / KT)) / np.log1p(np.exp(MU / KT))

limit_factor = 1 / (1 - p / s)**2
static_factor = 1 / (1 - A * static_response(Q, N))**2
rpa_factor = 1 / abs(1 - A * response(Q, W_SO, N))**2
gain = phonon_like_gain()
assert s > p and limit_factor > 1 and gain > 1 and static_factor < 1
mobility = 300.0
gamma = sc.hbar / (MASS * sc.m_e * mobility * 1e-4)
drude = 1 / abs(1 - p / (W_SO * (W_SO + 1j * gamma)))**2
heavy_mass = 2 / (1 / 0.19 + 1 / 0.92)
mixed_mass = 1 / (0.7 / MASS + 0.3 / heavy_mass)
field = N * 1e18 * sc.e / (E_STAT * sc.epsilon_0) / 1e8
gated = model(t=5.0)

print(f"Permittivities: Si {ES}, oxide static {E_STAT}, high-freq {E_INF}")
print(f"Oxide transverse phonon energy: {W_TO*1e3:.1f} meV")
print(f"Mass {MASS} m_e, valleys {VALLEYS}, temperature 300 K")
print(f"Density {N*1e14:.1e} cm^-2, q {Q} nm^-1, depth {D} nm")
print(f"Interface phonon energy: {W_SO*1e3:.2f} meV")
print(f"Plasma energy at q: {np.sqrt(p)*1e3:.2f} meV")
print(f"Interaction without phonons A: {A:.3f} eV nm^2")
print(f"Bare squared coupling M0^2: {B/(2*W_SO):.4f} eV^2 nm^2")
print(f"Mixing strength g: {B/(A*s):.4f}")
print(f"Dynamic electron permittivity at phonon: {1-p/s:.4f}")
print(f"Dynamic factor on squared coupling: {limit_factor:.3f}")
print(f"Static factor on squared coupling: {static_factor:.5f}")
print(f"Upper mixed mode energy: {np.sqrt(up)*1e3:.2f} meV")
print(f"Lower mixed mode energy: {np.sqrt(lo)*1e3:.2f} meV")
print(f"Upper mode residue ratio R/B: {residue_ratio(up, lo, p):.3f}")
print(f"Upper mode squared coupling / bare: {gain:.3f}")
print(f"Phonon content of upper mode: {(up-p)/(up-lo):.3f}")
print("Scan in long-wavelength limit: density cm^-2, plasma meV, fixed-freq factor, mode gain")
for n in (0.01, 0.03, 0.06, 0.1, 0.2):
    pn = model(n=n)[4]
    print(f"  {n*1e14:.1e}  {np.sqrt(pn)*1e3:.1f}  "
          f"{1/(1-pn/s)**2:.3f}  {phonon_like_gain(n=n):.3f}")
print("Neglected effects, same example:")
print(f"  Fixed-freq factor, full response at 300 K: {rpa_factor:.3f}")
print(f"  hbar q v_rms(x) / phonon energy: {Q*np.sqrt(H*mean_e)/W_SO:.3f}")
print(f"  hbar/tau at {mobility:.0f} cm2/Vs: {gamma*1e3:.1f} meV")
print(f"  Fixed-freq factor with these collisions: {drude:.3f}")
print(f"  Metal gate at 5 nm: phonon {np.sqrt(gated[3])*1e3:.2f} meV, "
      f"plasma {np.sqrt(gated[4])*1e3:.2f} meV")
print(f"  Mode gain with this gate: {phonon_like_gain(t=5.0):.3f}")
print(f"  Mode gain at depth 2 nm: {phonon_like_gain(d=2.0):.3f}")
print(f"  Mode gain, 30% in heavy valleys ({heavy_mass:.3f} m_e): "
      f"{phonon_like_gain(mass=mixed_mass):.3f}")
print(f"  Chemical potential above band edge: {MU*1e3:.2f} meV")
print(f"  Oxide field from channel charge: {field:.2f} MV/cm")
print(f"Least energy to absorb at this q, parabolic band: {e_abs:.3f} eV")
print(f"  Fraction of electrons above it: {hot:.1e}")
print(f"  Mass rise there, nonparabolicity 0.5/eV: {1+2*0.5*e_abs:.2f} x")
print("Thermal friction / unscreened: density cm^-2, dynamic, static, mean q")
for n, (dyn_f, sta_f, q_mean) in friction.items():
    print(f"  {n*1e14:.1e}  {dyn_f:.3f}  {sta_f:.3f}  {q_mean:.3f} nm^-1")
print("tests ok")
```

Output:

```
Permittivities: Si 11.7, oxide static 9.0, high-freq 3.0
Oxide transverse phonon energy: 50.0 meV
Mass 0.19 m_e, valleys 2, temperature 300 K
Density 3.0e+12 cm^-2, q 0.1 nm^-1, depth 1.0 nm
Interface phonon energy: 59.33 meV
Plasma energy at q: 37.16 meV
Interaction without phonons A: 11.480 eV nm^2
Bare squared coupling M0^2: 0.0867 eV^2 nm^2
Mixing strength g: 0.2545
Dynamic electron permittivity at phonon: 0.6077
Dynamic factor on squared coupling: 2.708
Static factor on squared coupling: 0.00926
Upper mixed mode energy: 63.20 meV
Lower mixed mode energy: 30.13 meV
Upper mode residue ratio R/B: 1.978
Upper mode squared coupling / bare: 1.857
Phonon content of upper mode: 0.847
Scan in long-wavelength limit: density cm^-2, plasma meV, fixed-freq factor, mode gain
  1.0e+12  21.5  1.324  1.236
  3.0e+12  37.2  2.708  1.857
  6.0e+12  52.6  21.572  3.014
  1.0e+13  67.9  10.554  0.463
  2.0e+13  96.0  0.383  0.119
Neglected effects, same example:
  Fixed-freq factor, full response at 300 K: 3.227
  hbar q v_rms(x) / phonon energy: 0.188
  hbar/tau at 300 cm2/Vs: 20.3 meV
  Fixed-freq factor with these collisions: 2.297
  Metal gate at 5 nm: phonon 65.45 meV, plasma 33.89 meV
  Mode gain with this gate: 1.451
  Mode gain at depth 2 nm: 1.854
  Mode gain, 30% in heavy valleys (0.315 m_e): 1.733
  Chemical potential above band edge: 1.92 meV
  Oxide field from channel charge: 0.60 MV/cm
Least energy to absorb at this q, parabolic band: 0.410 eV
  Fraction of electrons above it: 1.9e-07
  Mass rise there, nonparabolicity 0.5/eV: 1.41 x
Thermal friction / unscreened: density cm^-2, dynamic, static, mean q
  1.0e+12  0.780  0.562  0.662 nm^-1
  3.0e+12  0.438  0.322  0.676 nm^-1
  1.0e+13  0.188  0.175  0.739 nm^-1
tests ok
```
